# Photoelectron circular dichroism of randomly oriented molecules in the electric dipole approximation: a numerical check

```python
"""
Result under test: randomly oriented molecules ionized by circular light, in
the pure electric dipole approximation, emit electrons with the distribution
    I(theta) ~ 1 + b1 P1(cos theta) + b2 P2(cos theta),
    b1 = -3 <k.(Re D x Im D)> / <|D|^2>       (helicity +1; opposite for -1)
    b2 = -(3 <|k.D|^2> / <|D|^2> - 1) / 2
D(k) = <psi_k^(-)| r |phi> is the molecular-frame dipole vector, k in the
triple product is a unit vector, and <> averages over its directions.
b1 vanishes when the molecule has any improper symmetry operation; for a
degenerate level this holds for the sum over its states.

Model: one electron and zero-range wells at R_j. Near each well every state
behaves as const * (1/r_j - alpha_j). Bound: sum_j c_j exp(-kappa r_j)/r_j.
Continuum: exp(i k.r) + sum_j A_j exp(-i k r_j)/r_j. Atomic units.
"""
from math import factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import lpmv, eval_legendre
from sympy.physics.wigner import wigner_3j

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def geometry(centres):
    """Distances (diagonal set to 1), unit vectors i -> j, off-diagonal mask."""
    diff = centres[None, :, :] - centres[:, None, :]
    dist = np.linalg.norm(diff, axis=2)
    mask = 1.0 - np.eye(len(centres))
    dist = dist + np.eye(len(centres))
    return dist, diff / dist[:, :, None], mask


def bound_level(centres, alpha, level=0):
    """Decay constant of the chosen level and eigenvectors at that value."""
    dist, _, mask = geometry(centres)

    def matrix(kappa):
        return np.diag(alpha) + mask * np.exp(-kappa * dist) / dist

    def mismatch(kappa):
        return np.linalg.eigvalsh(matrix(kappa))[-1 - level] - kappa

    kappa = brentq(mismatch, 0.05, 8.0, xtol=1e-14, rtol=1e-14)
    return kappa, np.linalg.eigh(matrix(kappa))[1]


def bound_overlap(centres, kappa):
    dist, _, mask = geometry(centres)
    return 2 * np.pi / kappa * np.where(mask > 0, np.exp(-kappa * dist), 1.0)


def normalised(c, centres, kappa):
    return c / np.sqrt((c.conj() @ bound_overlap(centres, kappa) @ c).real)


def two_centre(centres, k, kappa):
    """Integrals of exp(ik r_i)/r_i times {1, d/dR, r_j vector} exp(-kappa r_j)/r_j."""
    dist, _, mask = geometry(centres)
    q = k**2 + kappa**2
    wave, decay = np.exp(1j * k * dist), np.exp(-kappa * dist)
    s = 4 * np.pi * (wave - decay) / (dist * q)
    s = np.where(mask > 0, s, 4 * np.pi / (kappa - 1j * k))
    slope = 4 * np.pi / q * ((1j * k * wave + kappa * decay) / dist
                             - (wave - decay) / dist**2) * mask
    vec = mask * 4 * np.pi * decay / q + 2 * slope / q
    return s, slope, vec


def matrix_elements(khat, k, centres, alpha, kappa, c):
    """Length dipole, gradient element, plane-wave dipole, overlap with phi."""
    dist, unit, mask = geometry(centres)
    q = k**2 + kappa**2
    phase = np.exp(1j * k * khat @ centres.T)
    scatter = np.diag(alpha - 1j * k) + mask * np.exp(-1j * k * dist) / dist
    amp = np.linalg.solve(scatter, -phase.T).T.conj()
    s, slope, vec = two_centre(centres, k, kappa)
    ft = 4 * np.pi / q * phase.conj() * c
    ft_sum = ft.sum(axis=1)
    plane = ft @ centres - 2j * k / q * ft_sum[:, None] * khat
    length_part = (s * c) @ centres + np.einsum("ij,ijx,j->ix", vec, unit, c)
    grad_part = -np.einsum("ij,ijx,j->ix", slope, unit, c)
    length = plane + amp @ length_part
    gradient = 1j * k * khat * ft_sum[:, None] + amp @ grad_part
    return length, gradient, plane, ft_sum + amp @ (s @ c)


# Product quadrature over emission directions; weights sum to one.
XG, WG = np.polynomial.legendre.leggauss(32)
PHI = 2 * np.pi * np.arange(64) / 64
CT, PH = [a.ravel() for a in np.meshgrid(XG, PHI, indexing="ij")]
ST = np.sqrt(1 - CT**2)
KHAT = np.stack([ST * np.cos(PH), ST * np.sin(PH), CT], axis=1)
WEIGHT = np.repeat(WG / 2, 64) / 64


def triple(dip):
    return np.einsum("nx,nx->n", KHAT, np.cross(dip.real, dip.imag))


def averages(dip):
    """Mean |D|^2, mean triple product, mean |k.D|^2."""
    radial = np.abs(np.einsum("nx,nx->n", KHAT, dip))**2
    return (WEIGHT @ np.sum(np.abs(dip)**2, axis=1), WEIGHT @ triple(dip),
            WEIGHT @ radial)


def b_parameters(dip):
    total, chi, radial = averages(dip)
    return -3 * chi / total, -(3 * radial / total - 1) / 2


def ground_b(centres, alpha, k):
    kappa, vectors = bound_level(centres, alpha)
    c = normalised(vectors[:, -1], centres, kappa)
    return b_parameters(matrix_elements(KHAT, k, centres, alpha, kappa, c)[0])


def chain(bond, angle_deg, dihedral_deg):
    a, d = np.radians([angle_deg, dihedral_deg])
    out, up = -bond * np.cos(a), bond * np.sin(a)
    pts = np.array([[up, 0, -bond / 2 - out], [0, 0, -bond / 2], [0, 0, bond / 2],
                    [up * np.cos(d), up * np.sin(d), bond / 2 + out]])
    return pts - pts.mean(axis=0)


# ---------------- main chiral example ----------------
BOND, ANGLE, DIHEDRAL, K = 2.0, 110.0, 90.0, 0.7
ALPHA = np.array([0.5, 0.6, 0.7, 0.4])
mol = chain(BOND, ANGLE, DIHEDRAL)
kappa, vectors = bound_level(mol, ALPHA)
coef = normalised(vectors[:, -1] * np.sign(vectors[0, -1]), mol, kappa)
dip, grad, plane, overlap = matrix_elements(KHAT, K, mol, ALPHA, kappa, coef)
b1, b2 = b_parameters(dip)
mean_d2, chi, mean_radial = averages(dip)
beta = 3 * mean_radial / mean_d2 - 1

# Two-centre integrals against quadrature in prolate spheroidal coordinates.
dist, _, _ = geometry(mol)
R = dist[0, 3]
xn, wn = np.polynomial.legendre.leggauss(240)
span = 80 / (kappa * R)
xi, wxi = 1 + span * (xn + 1) / 2, wn * span / 2
XI, ETA = np.meshgrid(xi, xn, indexing="ij")
ri, rj = R / 2 * (XI + ETA), R / 2 * (XI - ETA)
volume = np.pi * R * np.outer(wxi, wn)
s_all, _, vec_all = two_centre(mol, K, kappa)
integrand = volume * np.exp(1j * K * ri - kappa * rj)
assert abs(integrand.sum() - s_all[0, 3]) < 1e-9 * abs(s_all[0, 3])
vec_num = (integrand * R / 2 * (XI * ETA - 1)).sum()
assert abs(vec_num - vec_all[0, 3]) < 1e-9 * abs(vec_all[0, 3])
norm_num = (volume * np.exp(-kappa * (ri + rj))).sum()
assert abs(norm_num / bound_overlap(mol, kappa)[0, 3] - 1) < 1e-9

# Both states belong to one Hamiltonian: orthogonality, length = velocity.
omega = (K**2 + kappa**2) / 2
scale = np.abs(dip).max()
orth_error = np.abs(overlap).max()
gauge_error = np.abs(grad + omega * dip).max() / (omega * scale)
assert orth_error < 1e-10 * scale
assert gauge_error < 1e-10


# Brute-force average over molecular orientations, for fixed lab directions.
def orientation_average(polarization):
    nb, na = 16, 28
    xb, wb = np.polynomial.legendre.leggauss(nb)
    ang = 2 * np.pi * np.arange(na) / na
    a, cb, g = [v.ravel() for v in np.meshgrid(ang, xb, ang, indexing="ij")]
    w = np.broadcast_to(wb[None, :, None] / (2 * na**2), (na, nb, na)).ravel()
    sb = np.sqrt(1 - cb**2)
    ca, sa, cg, sg = np.cos(a), np.sin(a), np.cos(g), np.sin(g)
    rot = np.array([[ca * cb * cg - sa * sg, -ca * cb * sg - sa * cg, ca * sb],
                    [sa * cb * cg + ca * sg, -sa * cb * sg + ca * cg, sa * sb],
                    [-sb * cg, sb * sg, cb]])
    nodes, wnodes = np.polynomial.legendre.leggauss(6)
    values = []
    for x in nodes:
        lab = np.array([np.sqrt(1 - x * x), 0.0, x])
        kmol = np.einsum("xyn,x->ny", rot, lab)
        d = matrix_elements(kmol, K, mol, ALPHA, kappa, coef)[0]
        emol = np.einsum("xyn,x->ny", rot, polarization)
        values.append(w @ np.abs(np.sum(emol * d, axis=1))**2)
    values = np.array(values)
    legendre = np.array([(2 * L + 1) / 2 * np.sum(
        wnodes * values * eval_legendre(L, nodes)) for L in range(5)])
    return legendre[0], legendre / legendre[0]


E_PLUS = -np.array([1, 1j, 0]) / np.sqrt(2)
E_MINUS = np.array([1, -1j, 0]) / np.sqrt(2)
i_plus, brute_plus = orientation_average(E_PLUS)
i_minus, brute_minus = orientation_average(E_MINUS)
i_lin, brute_lin = orientation_average(np.array([0, 0, 1.0]))
assert np.allclose(brute_plus, [1, b1, b2, 0, 0], atol=1e-8)
assert np.allclose(brute_minus, [1, -b1, b2, 0, 0], atol=1e-8)
assert np.allclose(brute_lin, [1, 0, beta, 0, 0], atol=1e-8)
assert np.allclose([i_plus, i_minus, i_lin], mean_d2 / 3, rtol=1e-8)


# Partial-wave form with 3j symbols.
def sph_harm_lm(l, m):
    p = abs(m)
    y = np.sqrt((2 * l + 1) / (4 * np.pi) * factorial(l - p) / factorial(l + p))
    y = y * lpmv(p, l, CT) * np.exp(1j * p * PH)
    return y if m >= 0 else (-1)**p * y.conj()


LMAX = 8
spherical = {1: dip @ E_PLUS, 0: dip[:, 2], -1: dip @ E_MINUS}
f = {(l, m, q): 4 * np.pi * np.sum(WEIGHT * sph_harm_lm(l, m).conj() * spherical[q])
     for l in range(LMAX + 1) for m in range(-l, l + 1) for q in (-1, 0, 1)}


def partial_wave_terms(L, p=1):
    """Coefficient of P_L split by the interfering pair (smaller l, larger l)."""
    terms = {}
    light = float(wigner_3j(1, 1, L, p, -p, 0))
    for l in range(LMAX + 1):
        for lp in range(abs(l - L), min(l + L, LMAX) + 1):
            zero = float(wigner_3j(l, lp, L, 0, 0, 0))
            if zero == 0:
                continue
            for m in range(-l, l + 1):
                for M in range(-L, L + 1):
                    mp = m + M
                    if abs(mp) > lp:
                        continue
                    geo = float(wigner_3j(l, lp, L, m, -mp, M))
                    for q in (-1, 0, 1):
                        qp = q + M
                        if abs(qp) > 1:
                            continue
                        mol3j = float(wigner_3j(1, 1, L, q, -qp, M))
                        value = ((-1)**(mp + qp + p) * (2 * L + 1)
                                 * np.sqrt((2 * l + 1) * (2 * lp + 1))
                                 * f[l, m, q] * f[lp, mp, qp].conjugate()
                                 * zero * geo * mol3j * light)
                        pair = (min(l, lp), max(l, lp))
                        terms[pair] = terms.get(pair, 0) + value
    return terms


pw0 = sum(partial_wave_terms(0).values())
pw1_terms = {pair: v / pw0 for pair, v in partial_wave_terms(1).items()}
pw1 = sum(pw1_terms.values())
pw2 = sum(partial_wave_terms(2).values()) / pw0
assert abs(pw1 - b1) < 1e-8 and abs(pw2 - b2) < 1e-8
assert all(hi - lo == 1 for lo, hi in pw1_terms)

# Symmetry: enantiomer, planar chains, inversion, S4 without mirror planes.
NONZERO, ZERO = 1e-6, 1e-11
assert abs(b1) > NONZERO
b1_mirror, b2_mirror = ground_b(mol * np.array([1, 1, -1]), ALPHA, K)
assert abs(b1_mirror + b1) < ZERO and abs(b2_mirror - b2) < ZERO
dihedrals = [0, 30, 60, 90, 120, 150, 180]
dihedral_scan = [ground_b(chain(BOND, ANGLE, d), ALPHA, K) for d in dihedrals]
assert abs(dihedral_scan[0][0]) < ZERO and abs(dihedral_scan[-1][0]) < ZERO

half = np.array([[1.6, 0.2, 0.1], [-0.3, 1.8, 0.4], [0.5, -0.4, 2.0]])
b1_inversion = ground_b(np.vstack([half, -half]),
                        np.array([0.5, 0.7, 0.3] * 2), K)[0]
s4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, -1.0]])
seeds = np.array([[1.5, 0.3, 0.8], [0.7, 1.2, 2.2]])
orbits = np.vstack([seeds @ np.linalg.matrix_power(s4, n).T for n in range(4)])
b1_s4 = ground_b(orbits, np.array([0.5, 0.3] * 4), K)[0]
assert abs(b1_inversion) < ZERO and abs(b1_s4) < ZERO

# Degenerate pair of a C3v pyramid: each circular component versus their sum.
ring = 2.0 / np.sqrt(3) * np.array([[np.cos(t), np.sin(t), 0]
                                    for t in 2 * np.pi * np.arange(3) / 3])
pyramid = np.vstack([ring, [0, 0, 1.8]])
alpha_pyr = np.array([1.0, 1.0, 1.0, 0.7])
kappa_e, vec_e = bound_level(pyramid, alpha_pyr, level=1)
pair_avg = []
for sign in (1, -1):
    c_e = normalised(vec_e[:, -2] + sign * 1j * vec_e[:, -3], pyramid, kappa_e)
    pair_avg.append(averages(
        matrix_elements(KHAT, K, pyramid, alpha_pyr, kappa_e, c_e)[0]))
b1_pair = [-3 * v[1] / v[0] for v in pair_avg]
b1_pair_sum = -3 * (pair_avg[0][1] + pair_avg[1][1]) / (pair_avg[0][0] + pair_avg[1][0])
assert abs(b1_pair[0]) > NONZERO and abs(b1_pair_sum) < ZERO

# Plane-wave final state: local triple product is finite, its average is zero.
b1_plane = b_parameters(plane)[0]
plane_local = 3 * np.abs(triple(plane)).max() / averages(plane)[0]
assert plane_local > 1e-4 and abs(b1_plane) < ZERO

momenta = [0.2, 0.4, 0.6, 0.8, 1.0, 1.2]
momentum_scan = [ground_b(mol, ALPHA, k) for k in momenta]
for u, v in dihedral_scan + momentum_scan:
    assert abs(u) <= 1.5 and 1 + v - abs(u) >= 0

# ---------------- output ----------------
print(f"bond length {BOND:.1f} bohr, bond angle {ANGLE:.0f} deg, dihedral {DIHEDRAL:.0f} deg")
print("well parameters alpha (1/bohr):", *[f"{a:.1f}" for a in ALPHA])
print(f"bound decay constant kappa = {kappa:.5f} 1/bohr")
print(f"binding energy = {kappa**2 / 2:.5f} hartree")
print("normalised bound coefficients c_j (bohr^-1/2):", *[f"{c:.5f}" for c in coef])
print(f"electron momentum k = {K:.2f} a.u.")
print(f"electron kinetic energy = {K**2 / 2:.4f} hartree = {K**2 / 2 * HARTREE_EV:.3f} eV")
print(f"photon energy = {omega:.5f} hartree = {omega * HARTREE_EV:.3f} eV")
print(f"mean |D|^2 = {mean_d2:.5f} bohr^5")
print(f"mean k.(Re D x Im D) = {chi:.6f} bohr^5")
print(f"mean |k.D|^2 = {mean_radial:.5f} bohr^5")
print(f"b1 (helicity +1), vector formula = {b1:.7f}")
print(f"b1 (helicity +1), orientation average = {brute_plus[1]:.7f}")
print(f"b1 (helicity -1), orientation average = {brute_minus[1]:.7f}")
print(f"b1 (helicity +1), partial waves to l = {LMAX}: {pw1.real:.7f}")
print(f"b2 (circular) = {b2:.6f}; beta (linear) = {beta:.6f}")
print(f"largest |P3|,|P4| coefficient, orientation average = {np.abs(brute_plus[3:]).max():.1e}")
print(f"(forward - backward)/total, helicity +1 = {100 * b1 / 2:.4f} percent")
for pair in [(0, 1), (1, 2), (2, 3), (3, 4)]:
    print(f"b1 part from l = {pair[0]} and {pair[1]}: {pw1_terms[pair].real:.7f}")
print(f"b1 of the mirror-image molecule = {b1_mirror:.7f}")
print(f"length-velocity relative mismatch = {gauge_error:.1e}")
for d, (u, v) in zip(dihedrals, dihedral_scan):
    print(f"dihedral {d:3d} deg: b1 = {u + 0.0:.6f}, b2 = {v:.6f}")
for k, (u, v) in zip(momenta, momentum_scan):
    print(f"k = {k:.1f} a.u. ({k**2 / 2 * HARTREE_EV:.2f} eV): b1 = {u:.6f}, b2 = {v:.6f}")
print(f"|b1| with inversion centre (6 wells) = {abs(b1_inversion):.1e}")
print(f"|b1| with S4 axis, no mirror plane (8 wells) = {abs(b1_s4):.1e}")
print(f"C3v degenerate pair, |b1| of one circular component = {abs(b1_pair[0]):.6f}")
print(f"C3v degenerate pair, |b1| of the sum = {abs(b1_pair_sum):.1e}")
print(f"plane wave, origin at centroid: largest 3|k.(Re D x Im D)|/mean|D|^2 on the quadrature grid = {plane_local:.5f}")
print(f"plane wave: |b1| = {abs(b1_plane):.1e}")
print("verified")
```

It prints:

```
bond length 2.0 bohr, bond angle 110 deg, dihedral 90 deg
well parameters alpha (1/bohr): 0.5 0.6 0.7 0.4
bound decay constant kappa = 0.80334 1/bohr
binding energy = 0.32268 hartree
normalised bound coefficients c_j (bohr^-1/2): 0.07325 0.16330 0.24244 0.07051
electron momentum k = 0.70 a.u.
electron kinetic energy = 0.2450 hartree = 6.667 eV
photon energy = 0.56768 hartree = 15.447 eV
mean |D|^2 = 18.45957 bohr^5
mean k.(Re D x Im D) = -0.055493 bohr^5
mean |k.D|^2 = 15.21451 bohr^5
b1 (helicity +1), vector formula = 0.0090185
b1 (helicity +1), orientation average = 0.0090185
b1 (helicity -1), orientation average = -0.0090185
b1 (helicity +1), partial waves to l = 8: 0.0090185
b2 (circular) = -0.736311; beta (linear) = 1.472622
largest |P3|,|P4| coefficient, orientation average = 1.2e-15
(forward - backward)/total, helicity +1 = 0.4509 percent
b1 part from l = 0 and 1: 0.0260204
b1 part from l = 1 and 2: -0.0228759
b1 part from l = 2 and 3: 0.0061666
b1 part from l = 3 and 4: -0.0003008
b1 of the mirror-image molecule = -0.0090185
length-velocity relative mismatch = 8.3e-16
dihedral   0 deg: b1 = 0.000000, b2 = -0.715621
dihedral  30 deg: b1 = 0.027854, b2 = -0.717650
dihedral  60 deg: b1 = 0.036342, b2 = -0.726754
dihedral  90 deg: b1 = 0.009019, b2 = -0.736311
dihedral 120 deg: b1 = -0.023094, b2 = -0.732086
dihedral 150 deg: b1 = -0.023707, b2 = -0.721210
dihedral 180 deg: b1 = -0.000000, b2 = -0.716343
k = 0.2 a.u. (0.54 eV): b1 = 0.297639, b2 = -0.033482
k = 0.4 a.u. (2.18 eV): b1 = 0.175492, b2 = -0.281630
k = 0.6 a.u. (4.90 eV): b1 = 0.025349, b2 = -0.669284
k = 0.8 a.u. (8.71 eV): b1 = 0.002311, b2 = -0.773004
k = 1.0 a.u. (13.61 eV): b1 = -0.002052, b2 = -0.809197
k = 1.2 a.u. (19.59 eV): b1 = -0.003028, b2 = -0.827749
|b1| with inversion centre (6 wells) = 2.7e-17
|b1| with S4 axis, no mirror plane (8 wells) = 2.1e-16
C3v degenerate pair, |b1| of one circular component = 0.042680
C3v degenerate pair, |b1| of the sum = 1.9e-16
plane wave, origin at centroid: largest 3|k.(Re D x Im D)|/mean|D|^2 on the quadrature grid = 0.23474
plane wave: |b1| = 1.1e-16
verified
```
